**All complex indices of a film from R and T, with a second-thickness test**

The program inverts the reflectance $R$ and transmittance $T$ of a film of known thickness $d$ for its complex index $N=n+ik$. It asserts that the closed formulas agree with direct integration of the wave equation and that the Jacobian determinant agrees with finite differences. It also asserts that an exclusion search proves each root list complete inside the search box, up to rounding, and that this proof fails when the root nearest the input is deleted. The amorphous example has five admissible indices and the crystalline one three; in each case the second film leaves one. A Monte Carlo run gives a mean mismatch $\chi^2$ of 1.99, against the theoretical 2. A scan shows that about a quarter of the second thicknesses between 20 and 500 nm would leave a false amorphous root. The output also lists the index shifts caused by a substrate back face, an oxide layer added to an unchanged film, phase loss from roughness, and oblique incidence. The roughness estimate leaves out the change in the film's optical surface layer, which can shift $n$ by about 0.01, so it does not show that roughness is negligible. With the outdated crystalline thickness the original root no longer exists, and the listed difference is the distance to another root.

## Numerical verification

```python
"""Result under test: reflectance R and transmittance T of one film of known
thickness d allow several complex indices N = n + i k; a multistart Newton search
finds them, an exclusion test proves the list complete inside a search box (up to
rounding), and a film of the same index and a well-chosen second thickness
rejects the false ones.
Model: air / film / transparent half-space of index SUB, normal incidence,
time factor exp(-i w t). Lengths are in nm. R = |Q/D|^2, T = 4 SUB/|D|^2."""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.stats import chi2 as chi2_law

WAVE = 1550.0
K0 = 2 * np.pi / WAVE
SUB = 1.444
SIG = 0.002            # standard error of R and of T
SIG_D = 1.0            # standard error of thickness, nm
N_MIN, N_MAX, K_MAX = 1.5, 8.0, 3.0
LIMIT = chi2_law.ppf(0.999, 2)


def amplitudes(N, d):
    """D, Q and their derivatives with respect to the complex index."""
    b = K0 * d
    s, c = np.sin(b * N), np.cos(b * N)
    D = (1 + SUB) * c - 1j * (N + SUB / N) * s
    Q = (1 - SUB) * c + 1j * (N - SUB / N) * s
    dD = (-b * (1 + SUB) * s - 1j * (1 - SUB / N**2) * s
          - 1j * b * (N + SUB / N) * c)
    dQ = (-b * (1 - SUB) * s + 1j * (1 + SUB / N**2) * s
          + 1j * b * (N - SUB / N) * c)
    return D, Q, dD, dQ


def model(N, d):
    """R, T and complex gradients g: d/dn = Re g, d/dk = -Im g."""
    D, Q, dD, dQ = amplitudes(N, d)
    r = Q / D
    R, T = abs(r)**2, 4 * SUB / abs(D)**2
    return R, T, 2 * np.conj(r) * (dQ - r * dD) / D, -2 * T * dD / D


def newton(N, R_data, T_data, d, steps=80):
    """Capped Newton iteration for R and ln T, on an array of starts."""
    N = np.array(N, dtype=complex)
    for _ in range(steps):
        R, T, g, h = model(N, d)
        h = h / T
        f1, f2 = R_data - R, np.log(T_data / T)
        det = (g * np.conj(h)).imag
        det = np.where(det == 0, 1e-30, det)
        dn = (g.imag * f2 - h.imag * f1) / det
        dk = (g.real * f2 - h.real * f1) / det
        step = dn + 1j * dk
        step = step * np.minimum(1, 0.25 / np.maximum(abs(step), 1e-300))
        N = N + step
        N = np.clip(N.real, 1.0, 9.5) + 1j * np.clip(N.imag, -0.3, 3.5)
    R, T, _, _ = model(N, d)
    return N, np.maximum(abs(R - R_data), abs(np.log(T / T_data)))


def multistart(R_data, T_data, d):
    """Distinct roots, including some just outside the search box."""
    n, k = np.meshgrid(np.linspace(1.2, 9.0, 48),
                       K_MAX * np.linspace(0.03, 1, 22)**2)
    N, error = newton((n + 1j * k).ravel(), R_data, T_data, d)
    roots = []
    for z in N[error < 1e-11]:
        if all(abs(z - w) > 1e-6 for w in roots):
            roots.append(z)
    return np.array(sorted(roots, key=lambda z: z.real), dtype=complex)


def in_box(roots):
    return np.array([z for z in roots if N_MIN <= z.real <= N_MAX
                     and 0 <= z.imag <= K_MAX], dtype=complex)


def derivative_bounds(center, rho, d):
    """Upper bounds of first and second derivatives of D and Q on a disc."""
    b = K0 * d
    big, small = abs(center) + rho, abs(center) - rho
    grow = np.cosh(b * (abs(center.imag) + rho))
    first = grow * (b * (1 + SUB) + 1 + SUB / small**2
                    + b * (big + SUB / small))
    second = grow * (b**2 * (1 + SUB) + 2 * SUB / small**3
                     + 2 * b * (1 + SUB / small**2)
                     + b**2 * (big + SUB / small))
    return first, second


def unique_radius(root, d):
    """Radius of a disc on which N -> (|D|^2, |Q|^2) is one-to-one."""
    D, Q, dD, dQ = amplitudes(root, d)
    a, c = 2 * np.conj(D) * dD, 2 * np.conj(Q) * dQ
    inverse = np.linalg.inv(np.array([[a.real, -a.imag], [c.real, -c.imag]]))
    size, rho = np.linalg.norm(inverse, 2), 0.25
    while True:
        m1, m2 = derivative_bounds(root, rho, d)
        change = 2 * rho * np.hypot(m1**2 + abs(D) * m2, m1**2 + abs(Q) * m2)
        if size * change < 1:
            return rho
        rho /= 2


def certify(R_data, T_data, d, roots):
    """True if every cell of the box is empty or inside a one-root disc."""
    target_D = np.sqrt(4 * SUB / T_data)
    target_Q = np.sqrt(4 * SUB * R_data / T_data)
    radii = [unique_radius(z, d) for z in roots]
    half = 0.125
    n, k = np.meshgrid(np.arange(N_MIN + half, N_MAX, 2 * half),
                       np.arange(half, K_MAX, 2 * half))
    cells, tested = (n + 1j * k).ravel(), 0
    for _ in range(22):
        tested += len(cells)
        rho = half * np.sqrt(2)
        D, Q, _, _ = amplitudes(cells, d)
        slope, _ = derivative_bounds(cells, rho, d)
        keep = ((abs(abs(D) - target_D) <= rho * slope)
                & (abs(abs(Q) - target_Q) <= rho * slope))
        for z, radius in zip(roots, radii):
            keep &= abs(cells - z) + rho >= radius
        cells = cells[keep]
        if len(cells) == 0:
            return True, tested
        half /= 2
        shifts = half * np.array([1 + 1j, 1 - 1j, -1 + 1j, -1 - 1j])
        cells = (cells[:, None] + shifts).ravel()
        if len(cells) > 1000000:
            break
    return False, tested


def value_and_jacobian(N, d):
    R, T, g, h = model(N, d)
    return np.array([R, T]), np.array([[g.real, -g.imag], [h.real, -h.imag]])


def thickness_slope(N, d):
    up, down = model(N, d + 0.01), model(N, d - 0.01)
    return np.array([up[0] - down[0], up[1] - down[1]]) / 0.02


def mismatch_covariance(N, d1, d2):
    _, J1 = value_and_jacobian(N, d1)
    _, J2 = value_and_jacobian(N, d2)
    K = J2 @ np.linalg.inv(J1)
    u, v = K @ thickness_slope(N, d1), thickness_slope(N, d2)
    return (SIG**2 * (K @ K.T + np.eye(2))
            + SIG_D**2 * (np.outer(u, u) + np.outer(v, v)))


def mismatch_score(N, d1, d2, data2):
    m = value_and_jacobian(N, d2)[0] - data2
    return m @ np.linalg.solve(mismatch_covariance(N, d1, d2), m)


def index_errors(N, d):
    _, J = value_and_jacobian(N, d)
    inverse = np.linalg.inv(J)
    u = inverse @ thickness_slope(N, d)
    return np.sqrt(np.diag(SIG**2 * inverse @ inverse.T
                           + SIG_D**2 * np.outer(u, u)))


def stack(layers, n_in, n_out, angle=0.0):
    """R and T of any layer stack, s polarization, by field matching."""
    side = n_in * np.sin(angle)

    def q(N):
        return np.sqrt(N**2 - side**2 + 0j)
    E, H = 1.0, q(n_out)
    for N, d in reversed(layers):
        p = q(N)
        x = K0 * d * p
        E, H = (np.cos(x) * E - 1j * np.sin(x) / p * H,
                np.cos(x) * H - 1j * p * np.sin(x) * E)
    qi = q(n_in)
    R = abs((qi * E - H) / (qi * E + H))**2
    T = (q(n_out) / qi).real * abs(2 * qi / (qi * E + H))**2
    return R, T


def integrate_wave(N, d):
    """R and T by numerical integration of E'' = -(K0 N)^2 E."""
    sol = solve_ivp(lambda z, y: [y[1], -(K0 * N)**2 * y[0]], (d, 0),
                    np.array([1, 1j * K0 * SUB], dtype=complex),
                    method="DOP853", rtol=1e-11, atol=1e-13)
    E, slope = sol.y[:, -1]
    incoming = (E + slope / (1j * K0)) / 2
    reflected = (E - slope / (1j * K0)) / 2
    return abs(reflected / incoming)**2, SUB / abs(incoming)**2


SHRINK = 0.06
phases = {"amorphous": (4.0 + 0.05j, 340.0, 240.0),
          "crystalline": (6.0 + 0.8j, 340 * (1 - SHRINK), 240 * (1 - SHRINK))}
energy = constants.h * constants.c / (WAVE * 1e-9) / constants.e
print(f"wavelength {WAVE:.0f} nm, photon energy {energy:.4f} eV, substrate {SUB}")
print(f"box: n {N_MIN} to {N_MAX}, k 0 to {K_MAX}; chi2 limit {LIMIT:.2f}")
print(f"standard errors: R,T {SIG}; thickness {SIG_D} nm")

saved = {}
for name, (true_N, d1, d2) in phases.items():
    # forward model and gradients against direct numerical work
    for d in (d1, d2):
        assert np.allclose(model(true_N, d)[:2], integrate_wave(true_N, d),
                           rtol=0, atol=1e-7)
        assert np.allclose(model(true_N, d)[:2],
                           stack([(true_N, d)], 1.0, SUB), atol=1e-11)
    e = 1e-5
    columns = [(np.array(model(true_N + w, d1)[:2])
                - np.array(model(true_N - w, d1)[:2])) / (2 * e)
               for w in (e, 1j * e)]
    g, h = model(true_N, d1)[2:]
    assert abs(np.linalg.det(np.array(columns).T)
               - (g * np.conj(h)).imag) < 1e-6

    data1 = np.round(model(true_N, d1)[:2], 3)
    data2 = np.round(model(true_N, d2)[:2], 3)
    found = multistart(*data1, d1)
    roots = in_box(found)
    complete, tested = certify(*data1, d1, found)
    assert complete, "the root list is not proven complete"
    nearest = roots[np.argmin(abs(roots - true_N))]
    shortened = np.array([z for z in found if z != nearest])
    assert not certify(*data1, d1, shortened)[0]
    scores = np.array([mismatch_score(z, d1, d2, data2) for z in roots])
    accepted = roots[scores < LIMIT]
    assert nearest in accepted
    sd = index_errors(nearest, d1)
    assert abs(nearest.real - true_N.real) < 3 * sd[0]
    assert abs(nearest.imag - true_N.imag) < 3 * sd[1]
    saved[name] = roots, accepted, nearest

    print(f"{name}: input n {true_N.real:.2f}, k {true_N.imag:.2f}")
    print(f"  film 1: {d1:.1f} nm, R {data1[0]:.3f}, T {data1[1]:.3f}")
    print(f"  film 2: {d2:.1f} nm, R {data2[0]:.3f}, T {data2[1]:.3f}")
    print(f"  roots in box {len(roots)}, proof used {tested} cells")
    print("  n, k, Jacobian det | film 2: R, T, chi2, verdict")
    for z, score in zip(roots, scores):
        pred, J = value_and_jacobian(z, d2)
        det1 = np.linalg.det(value_and_jacobian(z, d1)[1])
        verdict = "keep" if score < LIMIT else "reject"
        print(f"  {z.real:.4f} {z.imag:.4f} {det1:+.4f} | {pred[0]:.3f}"
              f" {pred[1]:.3f} {score:.3g} {verdict}")
    print(f"  root nearest input: sd(n) {sd[0]:.4f}, sd(k) {sd[1]:.4f}")

roots, accepted, nearest = saved["amorphous"]
assert len(roots) > 1 and len(accepted) == 1

# Monte Carlo test of the mismatch covariance, at the amorphous index
true_N, d1, d2 = phases["amorphous"]
rng = np.random.default_rng(7)
draws = 4000
first = model(true_N, d1 + SIG_D * rng.normal(size=draws))[:2]
second = model(true_N, d2 + SIG_D * rng.normal(size=draws))[:2]
first = np.array(first) + SIG * rng.normal(size=(2, draws))
second = np.array(second) + SIG * rng.normal(size=(2, draws))
fit, error = newton(np.full(draws, true_N), first[0], first[1], d1, 40)
assert error.max() < 1e-9
m = np.array(model(fit, d2)[:2]) - second
C = mismatch_covariance(true_N, d1, d2)
mean_score = np.mean(np.sum(m * np.linalg.solve(C, m), axis=0))
assert abs(mean_score - 2) < 0.2   # sampling error 0.03 plus curvature
print(f"Monte Carlo mean chi2 {mean_score:.3f} (theory 2), {draws} draws")

# which second thicknesses fail to reject every false amorphous root
false_roots = [z for z in roots if z != nearest]
scan = np.arange(20.0, 501.0, 2.0)
lowest = np.array([min(mismatch_score(z, d1, d, np.array(model(true_N, d)[:2]))
                       for z in false_roots) for d in scan])
bad = scan[lowest < LIMIT]
groups = np.split(bad, np.where(np.diff(bad) > 2.1)[0] + 1) if len(bad) else []
text = ", ".join(f"{q[0]:.0f}-{q[-1]:.0f}" for q in groups) or "none"
print(f"amorphous scan of film 2, {scan[0]:.0f}-{scan[-1]:.0f} nm, step 2 nm:")
print(f"  ambiguous thicknesses (nm): {text}")
print(f"  ambiguous fraction {len(bad) / len(scan):.3f}")
away = abs(scan - d1) > 40
worst = np.argmin(np.where(away, lowest, np.inf))
print(f"  worst beyond 40 nm from film 1: {scan[worst]:.0f} nm,"
      f" chi2 {lowest[worst]:.3g}")

# neglected effects: nearest root minus input index (it can be another root);
# oxide is added to an unchanged film, roughness enters as phase loss only
OXIDE_N, OXIDE_D, ROUGH, ANGLE = 2.0, 3.0, 2.0, 8.0
print("neglected effects: data R, T; shift of nearest root (dn, dk)")
print(f"  oxide {OXIDE_D} nm, index {OXIDE_N}; roughness {ROUGH} nm;"
      f" angle {ANGLE} deg")
for name, (N, d, _) in phases.items():
    R, T = model(N, d)[:2]
    back = ((SUB - 1) / (SUB + 1))**2
    inner = stack([(N, d)], SUB, 1.0)[0]
    loss_R = np.exp(-(2 * K0 * ROUGH)**2)
    loss_T = np.exp(-(K0 * ROUGH * (N.real - 1))**2)
    cases = {
        "back face": (R + T**2 * back / (1 - back * inner),
                      T * (1 - back) / (1 - back * inner), d),
        "oxide": (*stack([(OXIDE_N, OXIDE_D), (N, d)], 1.0, SUB), d),
        "roughness": (R * loss_R, T * loss_T, d),
        "angle": (*stack([(N, d)], 1.0, SUB, np.radians(ANGLE)), d)}
    if name == "crystalline":
        cases["old thickness"] = (R, T, d / (1 - SHRINK))
    for label, (R_bad, T_bad, d_used) in cases.items():
        options = in_box(multistart(R_bad, T_bad, d_used))
        if len(options):
            shift = options[np.argmin(abs(options - N))] - N
            result = f"{shift.real:+.4f}, {shift.imag:+.4f}"
        else:
            result = "no root in box"
        print(f"  {name}, {label}: {R_bad:.4f}, {T_bad:.4f}; {result}")

print("success")
```

Running it gives:

```
wavelength 1550 nm, photon energy 0.7999 eV, substrate 1.444
box: n 1.5 to 8.0, k 0 to 3.0; chi2 limit 13.82
standard errors: R,T 0.002; thickness 1.0 nm
amorphous: input n 4.00, k 0.05
  film 1: 340.0 nm, R 0.492, T 0.419
  film 2: 240.0 nm, R 0.489, T 0.436
  roots in box 5, proof used 1696 cells
  n, k, Jacobian det | film 2: R, T, chi2, verdict
  3.1692 0.0527 -0.6393 | 0.052 0.832 3.22e+04 reject
  4.0005 0.0504 +0.7958 | 0.489 0.436 0.0246 keep
  4.9712 0.0380 -2.1993 | 0.768 0.204 2.21e+04 reject
  6.5423 0.0330 +3.1753 | 0.093 0.784 223 reject
  7.1078 0.0287 -4.4247 | 0.718 0.244 144 reject
  root nearest input: sd(n) 0.0153, sd(k) 0.0017
crystalline: input n 6.00, k 0.80
  film 1: 319.6 nm, R 0.568, T 0.034
  film 2: 225.6 nm, R 0.541, T 0.071
  roots in box 3, proof used 5252 cells
  n, k, Jacobian det | film 2: R, T, chi2, verdict
  6.0045 0.8038 -0.0076 | 0.540 0.071 0.0191 keep
  6.5781 0.7899 +0.0070 | 0.463 0.078 121 reject
  7.6960 0.7358 -0.0178 | 0.603 0.055 57.9 reject
  root nearest input: sd(n) 0.0369, sd(k) 0.0222
Monte Carlo mean chi2 1.989 (theory 2), 4000 draws
amorphous scan of film 2, 20-500 nm, step 2 nm:
  ambiguous thicknesses (nm): 88-98, 110-118, 124-128, 136-138, 144-146, 170-172, 212-212, 224-230, 250-260, 270-272, 306-314, 336-346, 362-366, 446-458, 488-500
  ambiguous fraction 0.253
  worst beyond 40 nm from film 1: 496 nm, chi2 0.065
neglected effects: data R, T; shift of nearest root (dn, dk)
  oxide 3.0 nm, index 2.0; roughness 2.0 nm; angle 8.0 deg
  amorphous, back face: 0.4984, 0.4116; -0.0140, +0.0019
  amorphous, oxide: 0.4876, 0.4232; +0.0093, -0.0001
  amorphous, roughness: 0.4924, 0.4189; -0.0000, +0.0002
  amorphous, angle: 0.4980, 0.4144; -0.0110, +0.0003
  crystalline, back face: 0.5681, 0.0337; +0.0099, +0.0069
  crystalline, oxide: 0.5675, 0.0344; -0.0061, +0.0001
  crystalline, roughness: 0.5679, 0.0343; -0.0007, +0.0008
  crystalline, angle: 0.5712, 0.0340; +0.0404, +0.0005
  crystalline, old thickness: 0.5680, 0.0343; +1.3233, -0.1003
success
```
